# Why exponential-field and inverse-field damage rates can cross twice

## The result

Let a dielectric in a field $E>0$ be damaged through two channels with the rates

$$R_E=A\,e^{\gamma E},\qquad R_I=B\,e^{-G/E}.$$

The constants $A,B,\gamma,G$ are positive and independent of the field, and $A$ and $B$ have the same unit. Define

$$L=\ln\frac BA,\qquad s=\sqrt{\gamma G},\qquad M=L-2s,\qquad E_*=\sqrt{\frac G\gamma}.$$

If $M>0$, the rates are equal at exactly two positive fields,

$$E_\pm=\frac{L\pm\sqrt{L^2-4\gamma G}}{2\gamma},$$

and the inverse-field channel is the faster one between them and nowhere else. If $M=0$, the two curves touch at $E_*$ without crossing. If $M<0$, the exponential channel is faster at every positive field.

Both rates are fractions of the critical damage per unit time, and the damages are assumed to add without influencing each other. At constant field, breakdown comes when $(R_E+R_I)\tau=1$, so the lifetime is $\tau=1/(R_E+R_I)$. "Dominant" means the larger of the two rates.

## First derivation: a quadratic inequality

The logarithm is increasing, so $R_I>R_E$ is equivalent to $f(E)>0$, where

$$f(E)=\ln\frac{R_I}{R_E}=L-\frac GE-\gamma E.$$

Multiplication by $-E$, which is negative, reverses the inequality:

$$\gamma E^2-LE+G<0.$$

The left side is an upward parabola. It is negative somewhere only if it has two distinct real roots, which requires $L^2>4\gamma G$, that is, $L>2s$ or $L<-2s$.

The signs of the roots separate these cases. Comparing coefficients with $\gamma(E-E_-)(E-E_+)$ gives

$$E_-E_+=\frac G\gamma>0,\qquad E_-+E_+=\frac L\gamma.$$

The roots share one sign, which is that of $L$. For $L>2s$ both are positive. For $L<-2s$ both are negative and have no meaning as field magnitudes. This is why the criterion is $L>2s$ and not $|L|>2s$.

Dividing the factored parabola by $-E$ restores the log ratio:

$$f(E)=-\frac{\gamma(E-E_-)(E-E_+)}{E}.$$

Between the roots the two brackets have opposite signs, so $f>0$. Outside they have equal signs, so $f<0$. At $L=2s$ the roots merge at $L/2\gamma=\sqrt{G/\gamma}=E_*$, and $f=-\gamma(E-E_*)^2/E$ touches zero from below.

## Second derivation: competing field accelerations

The field acceleration of a channel is the slope of its log rate. It is $\gamma$ for the exponential channel and $G/E^2$ for the inverse-field channel. Their difference is

$$f'(E)=\frac G{E^2}-\gamma .$$

It decreases steadily with field and vanishes at $E_*$. The inverse-field channel therefore gains on its rival below $E_*$ and loses ground above it. Since $G/E_*=\gamma E_*=s$, the largest value of the log ratio is

$$f(E_*)=L-2s=M.$$

As $E\to0$ the term $-G/E$ drives $f$ to $-\infty$, and as $E\to\infty$ the term $-\gamma E$ does the same. If $M>0$, the continuous function $f$ rises through zero once below $E_*$ and falls through zero once above it. If $M\le0$, it never becomes positive.

To locate the crossings, write $E=E_*e^u$. Then $G/E=s\,e^{-u}$ and $\gamma E=s\,e^u$, so

$$f=L-s(e^u+e^{-u})=L-2s\cosh u .$$

The window is symmetric on a logarithmic field axis, with edges at $u=\pm\operatorname{arccosh}c$, where $c=L/2s$. Because $e^{\pm\operatorname{arccosh}c}=c\pm\sqrt{c^2-1}$,

$$E_\pm=E_*\left(\frac L{2s}\pm\frac{\sqrt{L^2-4s^2}}{2s}\right)=\frac{L\pm\sqrt{L^2-4\gamma G}}{2\gamma}.$$

The last step uses $E_*/s=1/\gamma$. This is the first result again.

## Two limits

Near the threshold, factor the discriminant as $L^2-4s^2=(L-2s)(L+2s)=M(M+4s)$. The width is then

$$E_+-E_-=\frac{\sqrt{M(M+4s)}}\gamma\simeq\frac{2\sqrt{Ms}}\gamma\qquad(M\ll4s).$$

The window opens as a square root, so a small positive margin already gives an appreciable width.

Far above the threshold, $L\gg2s$, the square root tends to $L$ and $E_+\simeq L/\gamma$. The product of the roots then gives $E_-=G/(\gamma E_+)\simeq G/L$. At each edge, one field-dependent exponent balances $L$ and the other, about $s^2/L$, is small beside it.

## What each derivation assumes

The first derivation needs the exact forms of both exponents and a constant ratio of the prefactors. Otherwise the condition is in general no longer quadratic. In return it gives the roots and the order of dominance by algebra alone.

The existence part of the second derivation needs less. The log ratio must be continuous, negative towards both ends of the field range, and have a slope that changes sign once, from positive to negative. There is then a single window if the maximum is positive, and none otherwise. The $\cosh$ formula, however, does need the original exponents.

A tunnelling current often carries a factor $E^2$. Normalize it to one at $E_*$, so that $R_I$ becomes $B(E/E_*)^2e^{-G/E}$. The log ratio and its slope become

$$f_2=f+2\ln\frac E{E_*},\qquad f_2'=\frac G{E^2}+\frac2E-\gamma .$$

The slope still decreases steadily from $+\infty$ to $-\gamma$, and $f_2$ still tends to $-\infty$ at both ends. Since $f_2(E_*)=M$, a window present before remains present. The added logarithm is negative below $E_*$ and positive above it, so both crossings move to higher field. Their positions now need a numerical root search.

## A worked example

Take a porous SiCOH dielectric between copper lines 20 nm apart, tested at 125 °C. Assume $\gamma=4$ cm/MV and $G=100$ MV/cm. The prefactors are round model choices, $A=10^{-13}$ s⁻¹ and $B=2\times10^5$ s⁻¹. Then

$$L=\ln(2\times10^{18})=42.14,\qquad 2s=2\sqrt{400}=40,\qquad M=2.14 .$$

The window exists. The discriminant is $L^2-1600=175.8$, with square root 13.257, and

$$E_-=\frac{42.140-13.257}{8}=3.61\ \text{MV/cm},\qquad E_+=\frac{42.140+13.257}{8}=6.92\ \text{MV/cm}.$$

At $E_*=5$ MV/cm the inverse-field channel is faster by its largest factor, $e^M=8.5$.

| $E$ (MV/cm) | $R_E$ (s⁻¹) | $R_I$ (s⁻¹) | $\tau$ (s) |
|---|---|---|---|
| 0.5 | 7.4e-13 | 2.8e-82 | 1.4e12 |
| 3.61 | 1.9e-7 | 1.9e-7 | 2.7e6 |
| 5.00 | 4.9e-5 | 4.1e-4 | 2.2e3 |
| 6.92 | 0.107 | 0.107 | 4.7 |
| 8.00 | 7.9 | 0.75 | 0.12 |

The window covers lifetimes from about a month down to seconds, short enough to be measured. It is also fragile. With the other constants fixed, it vanishes if $\gamma$ exceeds $L^2/4G=4.44$ cm/MV, an increase of 11%, or if $B$ falls below $Ae^{2s}=2.4\times10^4$ s⁻¹.

## What a lifetime test sees

A measurement gives the slope of the total rate,

$$\frac{d\ln(R_E+R_I)}{dE}=\frac{\gamma R_E+(G/E^2)R_I}{R_E+R_I}.$$

At a crossing the weights are equal and the slope is the mean of $\gamma$ and $G/E^2$. This gives $(4+7.67)/2=5.84$ cm/MV at $E_-$ and $(4+2.09)/2=3.04$ cm/MV at $E_+$. At $E_*$ both channels have slope $\gamma$, so the total has slope 4 cm/MV whatever their proportions. A slope measured there cannot identify the dominant channel.

Suppose the lifetime and slope at $E_*$ are extrapolated to a field $E_u$. The total rate at $E_*$ can be written in two ways:

$$R(E_*)=Ae^{\gamma E_*}(1+e^M)=Be^{-G/E_*}(1+e^{-M}).$$

A straight line in $E$ multiplies this rate by $e^{\gamma(E_u-E_*)}$ and predicts $1/\tau_1=Ae^{\gamma E_u}(1+e^M)$. The true rate is $1/\tau=Ae^{\gamma E_u}(1+e^{f(E_u)})$. Hence

$$\frac{\tau}{\tau_1}=\frac{1+e^M}{1+e^{f(E_u)}}.$$

For a straight line in $1/E$, the slope is $d\ln R/d(1/E)=-E_*^2\gamma=-G$. The prediction is $1/\tau_2=Be^{-G/E_u}(1+e^{-M})$, while the true rate is $Be^{-G/E_u}(1+e^{-f(E_u)})$. Hence

$$\frac{\tau_2}{\tau}=\frac{1+e^{-f(E_u)}}{1+e^{-M}}.$$

Since $f\le M$, the first law is never optimistic, and its error factor cannot exceed $1+e^M=9.5$. The second is never pessimistic, and its error has no bound as $E_u\to0$. At 2 MV/cm, where $f=-15.9$, it overestimates the lifetime by $10^{6.8}$. At 0.5 MV/cm, where $f=-159.9$, the factor is $10^{69}$. These statements hold within the two-channel model and for lines drawn at $E_*$. A straight line in $E$ drawn at $E_-$ has the steeper slope 5.84 cm/MV and starts from twice the rate $R_E$. At 0.5 MV/cm it overestimates the lifetime by $\tfrac12e^{(5.84-4)(3.61-0.5)}$, or about 150.

## The model beside a real interconnect

The four constants are assumed, not measured on a particular film. The crossings correspond to 7.2 V and 13.8 V across the gap, against 1 V at the use field of 0.5 MV/cm. Real gaps break the assumption of a uniform field, because line edges are rough. If the gap is 10% narrower everywhere, each nominal crossing field is multiplied by 0.9, giving 3.25 and 6.23 MV/cm. For a normal 5% spread of local field, with its far tail cut off before zero field and with hazard proportional to damage rate and averaged over the spread by numerical quadrature, the crossings are 3.45 and 6.58 MV/cm. The direction follows from a small relative spread $\sigma$, for which averaging multiplies a rate $R$ by about $1+\tfrac12\sigma^2E^2R''/R$. The quantity $E^2R''/R$ is $(\gamma E)^2$ for the exponential channel and $(G/E)^2-2G/E$ for the inverse-field channel. At $E_-$ these are about 210 and 710, and at $E_+$ about 770 and 180. Averaging therefore favours the inverse-field channel at $E_-$ and the exponential channel at $E_+$, so both edges move down. At $\sigma=5\%$ the expansion gives only this direction: for the two larger values it yields factors of 1.9 and 2.0, against 2.2 and 2.6 from the full average. A hazard proportional to the rate corresponds to a Weibull slope of one. With the slope 1.5 used below, high-field spots weigh more, and the two channels contribute equally near 3.38 and 6.43 MV/cm.

The $E^2$ prefactor moves the crossings the other way, to 3.78 and 7.30 MV/cm. These changes lie between about 0.2 and 0.7 MV/cm. Uncertainty in the constants matters as well: a 5% larger $\gamma$ alone gives crossings at 3.85 and 6.18 MV/cm, and a tenfold smaller $B$ removes the window. The edges therefore illustrate the criterion and are not predictions for a particular film.

**Ramp breakdown.** In a ramp at $r=1$ MV/cm per second, breakdown occurs when $\int(R_E+R_I)\,dE/r=1$. Numerical integration and root finding give 7.75 MV/cm. The ramp thus passes through the whole window before the film fails. Above $E_+$, a constant-field test lasts less than 5 s.

**Temperature.** Let $\gamma\propto1/T$, let $A$ be activated with a rough 1.1 eV, and hold $B$ and $G$ fixed. At 85 °C, $\gamma=4.45$ cm/MV and $A=2.8\times10^{-15}$ s⁻¹. The fall in $A$ raises $L$ by 3.58, while the rise in $\gamma$ raises $2s$ by 2.17. The margin therefore grows to 3.55, and the window widens to 3.16–7.13 MV/cm. On heating, the same assumptions close it near 494 K, an extrapolation well beyond the test temperature. A fixed $B$ is itself an idealization: the thermal enhancement of tunnelling described below, normalized at $E_*$ and 125 °C, would shift the 85 °C edges down by about 0.2 MV/cm and the closing temperature up by about 20 K. They also set a limit in field. The activation energy of the exponential channel is 1.1 eV $-\,\gamma k_BTE$, with $k_B$ the Boltzmann constant. It is 0.15 eV at 6.92 MV/cm and reaches zero near 8 MV/cm, so the ramp result and the last row of the table lie at the edge of where this law can hold.

**Barrier shape.** Suppose that all of $G$ is a tunnelling exponent for carriers at the Fermi level. For a barrier height $\phi$, carrier mass $m$, elementary charge $e$ and gap $d$, the semiclassical exponent is $2\int\kappa\,dx$ with $\kappa=\sqrt{2m(\phi-eEx)}/\hbar$. For a triangular barrier, integration from 0 to $\phi/eE$ gives

$$\frac GE=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar eE}.$$

With $m$ equal to 0.4 electron masses, $G=100$ MV/cm implies $\phi=1.75$ eV. This is only what the assumed $G$ and $m$ imply, not a measured barrier of the copper–dielectric interface. Below $\phi/ed=0.875$ MV/cm the barrier is cut off by the far electrode, and the integral stops at $d$:

$$2\int_0^d\kappa\,dx=\frac GE\left[1-\left(1-\frac{eEd}\phi\right)^{3/2}\right].$$

At 0.5 MV/cm this lowers the exponent from 200 to 144, but $f$ is still $-104$. With this exponent no extra crossing appears at lower field. The exponent decreases with field, so below 0.875 MV/cm it exceeds its value there, $100/0.875=114$, which is far above $L=42$.

These numbers leave out thermally excited carriers. For the triangular barrier, a small extra energy $\varepsilon$ lowers the exponent by $3G\varepsilon/(2E\phi)$ and costs a Boltzmann exponent $\varepsilon/k_BT$. Excitation therefore pays below $E=3Gk_BT/(2\phi)$, which is 2.9 MV/cm at 125 °C. Above that field excited carriers still add to the current. Summing over the Fermi distribution gives a factor of about 4 at $E_-$, 1.9 at $E_*$ and 1.4 at $E_+$. Normalized at $E_*$, this moves the crossings to about 3.35 and 6.76 MV/cm. At 0.5 MV/cm, reaching the barrier top costs only $\phi/k_BT=51$, far less than 144. The log ratio is then about $L-51-\gamma E\approx-11$ instead of $-104$, so the exponential channel still leads, but by a much smaller margin. The law $e^{-G/E}$ then greatly underestimates emission across such a barrier. This does not reduce the extrapolation error of a given straight line in $1/E$ found above at low field. That error compares the line with the true lifetime, and a faster second channel can only shorten the true lifetime.

**Use lifetime.** The lifetime of $1.4\times10^{12}$ s at 0.5 MV/cm, or $4.3\times10^4$ years, belongs to one small test structure. Let a chip contain $N=10^5$ such structures and fail when the first of them fails. Let each survive to time $t$, independently of the others, with probability $\exp[-(t/\tau)^\beta]$ and $\beta=1.5$. The chip survives with probability $\exp[-N(t/\tau)^\beta]$, so its characteristic life is $\tau N^{-1/\beta}=4.6\times10^{-4}\,\tau$, about 20 years at 125 °C. By that time 63% of chips have failed, so the time to a small failed fraction is shorter.

The low-field law itself is a further uncertainty. Replace $R_E$ by a law exponential in $\sqrt E$, with the same value and slope at $E_-$. Its exponent is $2\gamma\sqrt{E_-}\,(\sqrt E-\sqrt{E_-})$ relative to $E_-$, and the log of the ratio of the old rate to the new one is

$$\gamma(E-E_-)-2\gamma\sqrt{E_-}(\sqrt E-\sqrt{E_-})=\gamma(\sqrt E-\sqrt{E_-})^2 .$$

At 0.5 MV/cm this makes the lifetime about 300 times longer, provided the second channel stays negligible. With thermal emission over the 1.75 eV barrier, its log ratio to this law is only about $-5$ at 0.5 MV/cm and about $-1$ at 0.1 MV/cm. In this example that factor is far larger than the error of 9.5 for a straight line in $E$ drawn at $E_*$, but of similar size to the error of about 150 for one drawn at $E_-$. Both the law below the window and the field at which the line is drawn therefore matter for the use lifetime.

Numbers in the example were calculated in double precision.
